# Measured yield stress is not the shear strength of a perfect lattice: verification in Python

```python
"""
Result under test: a perfect crystal slips at the Frenkel stress G*b/(2*pi*d),
but with the SAME slip resistance and elasticity a crystal that contains an
edge dislocation slips at a far smaller stress, estimated by
G*b/((1-nu)*s) * exp(-2*pi*zeta/s), with zeta = d/(2*(1-nu)).
G shear modulus, nu Poisson ratio, b Burgers length, d slip-plane spacing,
s spacing of atomic rows along the slip direction, zeta core half-width.
Model calculations use G = 1 and b = 1; the example is an aluminium film on
silicon with rough typical constants.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.fft import dct, idct

# Rough typical inputs
G = 26e9                    # Pa
nu = 0.35
lattice = 0.405e-9          # m
film_h = 500e-9             # m
density = 1e14              # dislocation length per volume, 1/m^2
expansion_al, expansion_si = 23e-6, 3e-6     # 1/K
temperature = 300.0         # K
melting = 930.0             # K
measured_film = 100e6       # Pa, order of magnitude only
c11, c12, c44 = 107e9, 61e9, 28e9            # Pa

b = lattice / np.sqrt(2)
d = lattice / np.sqrt(3)
d_rel = d / b
s_rel = 0.5


def frenkel(spacing):
    return 1 / (2 * np.pi * spacing)


def half_width(spacing):
    return spacing / (2 * (1 - nu))


def profile(x, zeta):
    return 0.5 + np.arctan(x / zeta) / np.pi


def stiffness(rows, step):
    """Elastic stress per unit slip for each cosine mode (mirror ends)."""
    k = np.pi * np.arange(rows) / (rows * step)
    return k / (2 * (1 - nu))


def centred(rows, step):
    return (np.arange(rows) - (rows - 1) / 2) * step


# Half-space elasticity: stress caused by sinusoidal slip
X, Y = sp.symbols("x y", real=True)
k_, G_, n_ = sp.symbols("k G nu", positive=True)
airy = Y * sp.exp(-k_ * Y) * sp.sin(k_ * X)
biharmonic = (sp.diff(airy, X, 4) + 2 * sp.diff(airy, X, 2, Y, 2)
              + sp.diff(airy, Y, 4))
sxx, syy = sp.diff(airy, Y, 2), sp.diff(airy, X, 2)
sxy = -sp.diff(airy, X, Y)
strain = (((1 - n_) * sxx - n_ * syy) / (2 * G_)).subs(Y, 0)
surface_u = sp.integrate(sp.simplify(strain), X)
ratio = sxy.subs(Y, 0) / (2 * surface_u)
assert sp.simplify(biharmonic) == 0
assert sp.simplify(syy.subs(Y, 0)) == 0
assert sp.simplify(ratio + G_ * k_ / (2 * (1 - n_))) == 0

# The arctan profile balances elastic and misfit stress in the continuum
zeta = half_width(d_rel)
tau_f = frenkel(d_rel)
fine = 0.05
rows_fine = 8000
x_fine = centred(rows_fine, fine)
u_fine = profile(x_fine, zeta)
elastic = idct(stiffness(rows_fine, fine) * dct(u_fine, norm="ortho"),
               norm="ortho")
imbalance = elastic + tau_f * np.sin(2 * np.pi * u_fine)
balance_error = np.max(np.abs(imbalance[np.abs(x_fine) < 10])) / tau_f
assert balance_error < 5e-3

# Rigid profile: explicit sum over rows against the exponential formula
row_x = np.arange(-20000, 20001) * s_rel


def row_energy(shift):
    u = profile(row_x - shift, zeta)
    return s_rel * np.sum(tau_f / (2 * np.pi) * (1 - np.cos(2 * np.pi * u)))


small = 1e-4 * s_rel
slopes = [(row_energy(a + small) - row_energy(a - small)) / (2 * small)
          for a in np.linspace(0, s_rel, 65)]
rigid_sum = max(np.abs(slopes))
rigid = np.exp(-2 * np.pi * zeta / s_rel) / ((1 - nu) * s_rel)
assert abs(rigid_sum / rigid - 1) < 5e-3

# Relaxed rows: equilibrium stress at successive dislocation positions
rows = 600
x_rows = centred(rows, s_rel)
stiff = stiffness(rows, s_rel)
modes = dct(np.eye(rows), axis=0, norm="ortho")
elastic_matrix = modes.T @ (stiff[:, None] * modes)


def relaxed_threshold(spacing):
    width, peak = half_width(spacing), frenkel(spacing)
    stresses = []
    for shift in np.linspace(-s_rel / 2, s_rel / 2, 17):
        start = profile(x_rows - shift, width)
        guide = width / (np.pi * ((x_rows - shift)**2 + width**2))
        u, tau = start.copy(), 0.0
        converged = False
        for _ in range(30):
            force = (elastic_matrix @ u + peak * np.sin(2 * np.pi * u) - tau)
            jac = np.zeros((rows + 1, rows + 1))
            jac[:rows, :rows] = elastic_matrix
            jac[np.arange(rows), np.arange(rows)] += (
                2 * np.pi * peak * np.cos(2 * np.pi * u))
            jac[:rows, rows] = -1
            jac[rows, :rows] = guide
            rhs = -np.append(force, guide @ (u - start))
            change = np.linalg.solve(jac, rhs)
            u += change[:rows]
            tau += change[rows]
            if np.max(np.abs(change)) < 1e-10:
                converged = True
                break
        assert converged
        stresses.append(tau)
    return (max(stresses) - min(stresses)) / 2


relaxed = relaxed_threshold(d_rel)
wide_factor = 1.2
relaxed_wide = relaxed_threshold(wide_factor * d_rel)
measured_exponent = np.log(relaxed / relaxed_wide)
expected_exponent = 2 * np.pi * (wide_factor - 1) * zeta / s_rel
assert 0.05 < relaxed / rigid < 1
assert abs(measured_exponent / expected_exponent - 1) < 0.15
assert relaxed < 0.02 * tau_f


# Time stepping: which crystal slips at which stress?
def evolve(u, stress, steps, dt=0.8):
    for _ in range(steps):
        trial = u + dt * (stress - tau_f * np.sin(2 * np.pi * u))
        u = idct(dct(trial, norm="ortho") / (1 + dt * stiff), norm="ortho")
    return u


initial = profile(x_rows, zeta)
count0 = np.sum(initial > 0.5)
moved_low = np.sum(evolve(initial, 0.5 * relaxed, 8000) > 0.5) - count0
moved_high = np.sum(evolve(initial, 1.5 * relaxed, 8000) > 0.5) - count0
noise = 0.01 * np.random.default_rng(2).standard_normal(rows)
perfect_same = np.max(np.abs(evolve(noise, 1.5 * relaxed, 8000)))
perfect_below = np.max(evolve(noise, 0.98 * tau_f, 1000))
perfect_above = np.min(evolve(noise, 1.02 * tau_f, 1000))
assert abs(moved_low) <= 1 and moved_high >= 5
assert perfect_same < 0.01
assert perfect_below < 0.25 and perfect_above > 1


# Line energy grows with the logarithm of the outer size
def line_energy(length):
    n = int(round(length / fine))
    u = profile(centred(n, fine), zeta)
    coefficients = dct(u, norm="ortho")
    bend = 0.5 * fine * np.sum(stiffness(n, fine) * coefficients**2)
    misfit = fine * np.sum(tau_f / (2 * np.pi) * (1 - np.cos(2*np.pi*u)))
    return bend + misfit


energy_step = line_energy(800) - line_energy(400)
energy_formula = np.log(2) / (4 * np.pi * (1 - nu))
assert abs(energy_step / energy_formula - 1) < 0.02

# Schmid factor: enumerate fcc slip systems for a biaxial (111) film
film_normal = np.ones(3) / np.sqrt(3)
biaxial = np.eye(3) - np.outer(film_normal, film_normal)
planes = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]
directions = [v for v in itertools.product((-1, 0, 1), repeat=3)
              if np.dot(v, v) == 2]
systems = []
for p, v in itertools.product(planes, directions):
    if np.dot(p, v) == 0:
        n_vec, m_vec = np.array(p) / np.sqrt(3), np.array(v) / np.sqrt(2)
        systems.append((abs(m_vec @ biaxial @ n_vec), n_vec, m_vec))
schmid, slip_n, slip_m = max(systems, key=lambda item: item[0])
cos_phi = abs(slip_n @ film_normal)
sin_phi = np.sqrt(1 - cos_phi**2)
assert abs(schmid - cos_phi * abs(slip_m @ film_normal)) < 1e-12

# Aluminium film in SI units
frenkel_si = G * tau_f
rigid_si, relaxed_si = G * rigid, G * relaxed
energy_per_length = (G * b**2 / (4 * np.pi * (1 - nu))
                     * np.log(film_h / b))
line_stress = energy_per_length * sin_phi / (b * film_h)
neighbour_distance = 1 / np.sqrt(density)
neighbour_stress = G * b / (2 * np.pi * (1 - nu) * neighbour_distance)
total = relaxed_si + line_stress + neighbour_stress
biaxial_modulus = 2 * G * (1 + nu) / (1 - nu)
stress_per_kelvin = biaxial_modulus * (expansion_al - expansion_si)
dt_frenkel = frenkel_si / schmid / stress_per_kelvin
dt_dislocation = total / schmid / stress_per_kelvin

# Sizes of neglected effects
slip_modulus = c44 + (c11 - c12 - 2 * c44) * np.sum(slip_m**2 * slip_n**2)
partial_ideal = G * (lattice / np.sqrt(6)) / (2 * np.pi * d)
mixed_factor = 1 - nu * 0.5**2
cutoff_change = np.log(2) / np.log(film_h / b)
barrier = relaxed_si * b * (s_rel * b) / np.pi * b / constants.e
thermal = constants.k * temperature / constants.e

MPa = 1e6
print(f"Input shear modulus G: {G/1e9:.1f} GPa; Poisson ratio: {nu:.2f}")
print(f"Input lattice constant: {lattice*1e9:.3f} nm")
print(f"Input film thickness: {film_h*1e9:.0f} nm")
print(f"Input dislocation density: {density:.1e} 1/m^2")
print(f"Input expansion Al, Si: {expansion_al*1e6:.0f}, "
      f"{expansion_si*1e6:.0f} ppm/K")
print(f"Input rough Al melting temperature: {melting:.0f} K")
print(f"Input rough measured film yield: {measured_film/MPa:.0f} MPa")
print(f"Input rough C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"Burgers length b: {b*1e9:.4f} nm")
print(f"Slip-plane spacing d: {d*1e9:.4f} nm; d/b: {d_rel:.4f}")
print(f"Row spacing s: {s_rel*b*1e9:.4f} nm")
print(f"G/(2 pi): {G/(2*np.pi)/MPa:.0f} MPa")
print(f"Frenkel shear stress G b/(2 pi d): {frenkel_si/MPa:.0f} MPa")
print(f"Core half-width zeta: {zeta*b*1e9:.4f} nm; "
      f"zeta/s: {zeta/s_rel:.4f}")
print(f"Exponent 2 pi zeta/s: {2*np.pi*zeta/s_rel:.3f}")
print(f"Rigid-profile lattice resistance: {rigid_si/MPa:.2f} MPa")
print(f"Relaxed lattice resistance: {relaxed_si/MPa:.2f} MPa")
print(f"Relaxed / rigid resistance: {relaxed/rigid:.3f}")
print(f"Frenkel / relaxed resistance: {tau_f/relaxed:.0f}")
print(f"Plane spacing raised by factor: {wide_factor:.1f}")
print(f"Log drop of resistance, rows: {measured_exponent:.3f}; "
      f"formula: {expected_exponent:.3f}")
print(f"Rows passed at 0.5 x relaxed threshold: {moved_low}")
print(f"Rows passed at 1.5 x relaxed threshold: {moved_high}")
print(f"Perfect crystal slip at 1.5 x threshold: {perfect_same:.5f} b")
print(f"Perfect crystal slip at 0.98 Frenkel: {perfect_below:.3f} b")
print(f"Perfect crystal slip at 1.02 Frenkel: {perfect_above:.1f} b")
print(f"Line energy: {energy_per_length/constants.e*1e-9:.2f} eV/nm")
print(f"Slip-plane angle to film: {np.degrees(np.arccos(cos_phi)):.2f} deg")
print(f"Schmid factor: {schmid:.4f}")
print(f"Line-laying shear stress: {line_stress/MPa:.2f} MPa")
print(f"Neighbour distance: {neighbour_distance*1e9:.0f} nm")
print(f"Neighbour shear stress: {neighbour_stress/MPa:.2f} MPa")
print(f"Sum of three shear resistances: {total/MPa:.2f} MPa")
print(f"Film stress for dislocation slip: {total/schmid/MPa:.0f} MPa")
print(f"Film stress for Frenkel slip: {frenkel_si/schmid/MPa:.0f} MPa")
print(f"Measured film yield resolved: {measured_film*schmid/MPa:.0f} MPa")
print(f"Frenkel / resolved measured: "
      f"{frenkel_si/(measured_film*schmid):.0f}")
print(f"Biaxial modulus: {biaxial_modulus/1e9:.1f} GPa")
print(f"Thermal film stress: {stress_per_kelvin/MPa:.2f} MPa/K")
print(f"Temperature change, dislocation slip: {dt_dislocation:.0f} K")
print(f"Temperature change, Frenkel slip: {dt_frenkel:.0f} K")
print(f"Neglected: anisotropic slip modulus {slip_modulus/1e9:.1f} GPa")
print(f"Neglected: partial-path ideal stress {partial_ideal/MPa:.0f} MPa")
print(f"Neglected: 60-degree / edge line energy {mixed_factor:.3f}")
print(f"Neglected: halved core cutoff raises line stress "
      f"{100*cutoff_change:.1f} %")
print(f"Lattice barrier per length b: {barrier*1e3:.3f} meV")
print(f"Thermal energy kT at {temperature:.0f} K: {thermal*1e3:.1f} meV")
print("all tests passed")
```

Running it gives:

```
Input shear modulus G: 26.0 GPa; Poisson ratio: 0.35
Input lattice constant: 0.405 nm
Input film thickness: 500 nm
Input dislocation density: 1.0e+14 1/m^2
Input expansion Al, Si: 23, 3 ppm/K
Input rough Al melting temperature: 930 K
Input rough measured film yield: 100 MPa
Input rough C11, C12, C44: 107, 61, 28 GPa
Burgers length b: 0.2864 nm
Slip-plane spacing d: 0.2338 nm; d/b: 0.8165
Row spacing s: 0.1432 nm
G/(2 pi): 4138 MPa
Frenkel shear stress G b/(2 pi d): 5068 MPa
Core half-width zeta: 0.1799 nm; zeta/s: 1.2561
Exponent 2 pi zeta/s: 7.893
Rigid-profile lattice resistance: 29.88 MPa
Relaxed lattice resistance: 10.94 MPa
Relaxed / rigid resistance: 0.366
Frenkel / relaxed resistance: 463
Plane spacing raised by factor: 1.2
Log drop of resistance, rows: 1.622; formula: 1.579
Rows passed at 0.5 x relaxed threshold: 0
Rows passed at 1.5 x relaxed threshold: 18
Perfect crystal slip at 1.5 x threshold: 0.00052 b
Perfect crystal slip at 0.98 Frenkel: 0.218 b
Perfect crystal slip at 1.02 Frenkel: 31.6 b
Line energy: 12.16 eV/nm
Slip-plane angle to film: 70.53 deg
Schmid factor: 0.2722
Line-laying shear stress: 12.83 MPa
Neighbour distance: 100 nm
Neighbour shear stress: 18.23 MPa
Sum of three shear resistances: 42.00 MPa
Film stress for dislocation slip: 154 MPa
Film stress for Frenkel slip: 18621 MPa
Measured film yield resolved: 27 MPa
Frenkel / resolved measured: 186
Biaxial modulus: 108.0 GPa
Thermal film stress: 2.16 MPa/K
Temperature change, dislocation slip: 71 K
Temperature change, Frenkel slip: 8621 K
Neglected: anisotropic slip modulus 24.7 GPa
Neglected: partial-path ideal stress 2926 MPa
Neglected: 60-degree / edge line energy 0.912
Neglected: halved core cutoff raises line stress 9.3 %
Lattice barrier per length b: 0.255 meV
Thermal energy kT at 300 K: 25.9 meV
all tests passed
```
